# Jacob-Wick helicity states and the partial-wave series for two-particle scattering: a program that tests the result

```python
"""
Jacob-Wick helicity states and their partial-wave series.
Result under test, for elastic scattering of two distinguishable particles:
  f(theta,phi) = 1/(2p) sum_J (2J+1) T^J_out,in
                 exp(i(lambda-mu)phi) d^J_lambda,mu(theta)
p: relative momentum; S = 1 + iT; lambda, mu: helicity of particle 1
minus helicity of particle 2 in the initial and final state.
Second-particle state: (-1)^(s2-lambda2) exp(-i pi Jy) |p z, lambda2>.
The reference side uses fixed-axis spins, spherical harmonics and
Clebsch-Gordan coefficients, or explicit Dirac spinors.
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.linalg import expm
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan


def projections(j):
    return [j - k for k in range(int(round(2 * j)) + 1)]


@lru_cache(maxsize=None)
def small_d(j, beta):
    m = np.array(projections(j), dtype=float)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    jy = (raising - raising.T) / 2j
    return expm(-1j * beta * jy).real


def rotation(j, theta, phi):
    """Matrix of R(phi, theta, -phi) for angular momentum j."""
    m = np.array(projections(j), dtype=float)
    phase = np.exp(-1j * phi * (m[:, None] - m[None, :]))
    return phase * small_d(j, float(theta))


@lru_cache(maxsize=None)
def cg(j1, m1, j2, m2, j, m):
    if abs(m1) > j1 or abs(m2) > j2 or abs(m) > j or m1 + m2 != m:
        return 0.0
    a = [Rational(int(round(2 * x)), 2) for x in (j1, j2, j, m1, m2, m)]
    return float(clebsch_gordan(*a))


def ylm(l, m, theta, phi):
    l, m = int(round(l)), int(round(m))
    if m < 0:
        return (-1) ** m * np.conj(ylm(l, -m, theta, phi))
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
    return norm * lpmv(m, l, np.cos(theta)) * np.exp(1j * m * phi)


def jw_phase(s, lam):
    return (-1) ** int(round(s - lam))


def second_spinor(s, lam):
    return jw_phase(s, lam) * small_d(s, pi)[:, int(round(s - lam))]


def pair_spinor(s1, s2, hel, theta, phi):
    first = rotation(s1, theta, phi)[:, int(round(s1 - hel[0]))]
    second = rotation(s2, theta, phi) @ second_spinor(s2, hel[1])
    return np.kron(first, second)


def helicities(s1, s2):
    return [(a, b) for a in projections(s1) for b in projections(s2)]


def channels(J, s1, s2):
    return [(float(L), float(S))
            for S in np.arange(abs(s1 - s2), s1 + s2 + 0.1)
            for L in np.arange(abs(J - S), J + S + 0.1)]


def spin_angle(J, M, L, S, s1, s2, theta, phi):
    """Fixed-axis spin components of the LS state |J M L S>."""
    rows = []
    for m1 in projections(s1):
        for m2 in projections(s2):
            ms = m1 + m2
            ml = M - ms
            c = cg(s1, m1, s2, m2, S, ms) * cg(L, ml, S, ms, J, M)
            if c == 0.0:
                rows.append(np.zeros(np.shape(theta), complex))
            else:
                rows.append(c * ylm(L, ml, theta, phi))
    return np.array(rows)


def ls_coefficient(J, L, S, s1, s2, hel):
    lam = hel[0] - hel[1]
    return (sqrt((2 * L + 1) / (2 * J + 1)) * cg(L, 0.0, S, lam, J, lam)
            * cg(s1, hel[0], s2, -hel[1], S, lam))


def reduced_t(J, s_minus_one, s1, s2, out, inc):
    ch = channels(J, s1, s2)
    c_out = np.array([ls_coefficient(J, L, S, s1, s2, out) for L, S in ch])
    c_in = np.array([ls_coefficient(J, L, S, s1, s2, inc) for L, S in ch])
    return -1j * (c_out @ s_minus_one @ c_in)


def series(model, s1, s2, p, out, inc, theta, phi):
    lam, mu = inc[0] - inc[1], out[0] - out[1]
    total = 0j
    for J, matrix in model.items():
        if max(abs(lam), abs(mu)) <= J:
            d = small_d(J, float(theta))[int(round(J - lam)),
                                         int(round(J - mu))]
            total += ((2 * J + 1) / (2 * p) * d
                      * reduced_t(J, matrix, s1, s2, out, inc)
                      * np.exp(1j * (lam - mu) * phi))
    return total


def direct(model, s1, s2, p, theta, phi):
    """Amplitude matrix in fixed-axis spins, incident direction z."""
    total = 0
    for J, matrix in model.items():
        ch = channels(J, s1, s2)
        for M in projections(J):
            final = np.array([spin_angle(J, M, L, S, s1, s2, theta, phi)
                              for L, S in ch])
            start = np.array([spin_angle(J, M, L, S, s1, s2, 0.0, 0.0)
                              for L, S in ch])
            total = total + np.einsum('ai...,ab,bj->ij...', final, matrix,
                                      start.conj())
    return 2 * pi / (1j * p) * total


# Product quadrature on the unit sphere
nodes, node_weights = np.polynomial.legendre.leggauss(12)
n_phi = 20
TH = np.repeat(np.arccos(nodes), n_phi)
PH = np.tile(2 * pi * np.arange(n_phi) / n_phi, len(nodes))
W = np.repeat(node_weights, n_phi) * 2 * pi / n_phi

# The phase convention gives the rest-frame state |s, -lambda>
for s in (0.5, 1.0, 1.5, 2.0):
    for lam in projections(s):
        target = np.zeros(len(projections(s)))
        target[int(round(s + lam))] = 1
        assert np.allclose(second_spinor(s, lam), target, atol=1e-12)

# Normalization, LS content and parity for spins 1/2 and 1
s1, s2 = 0.5, 1.0
hels = helicities(s1, s2)
chi = {h: np.array([pair_spinor(s1, s2, h, t, f)
                    for t, f in zip(TH, PH)]).T for h in hels}
waves = {}
for J in (0.5, 1.5):
    D = np.array([rotation(J, t, f) for t, f in zip(TH, PH)])
    for M in projections(J):
        for h in hels:
            lam = h[0] - h[1]
            if abs(lam) <= J:
                Dm = D[:, int(round(J - M)), int(round(J - lam))]
                waves[J, M, h] = sqrt((2*J+1)/(4*pi)) * Dm.conj() * chi[h]
stack = np.array(list(waves.values()))
gram = np.einsum('ain,bin,n->ab', stack.conj(), stack, W)
error_norm = np.max(abs(gram - np.eye(len(stack))))
assert error_norm < 1e-11
error_ls = 0.0
for J in (0.5, 1.5):
    for M in projections(J):
        for L, S in channels(J, s1, s2):
            ls = spin_angle(J, M, L, S, s1, s2, TH, PH)
            for (J2, M2, h), wave in waves.items():
                overlap = np.sum(W * ls.conj() * wave)
                expected = (ls_coefficient(J, L, S, s1, s2, h)
                            if (J2, M2) == (J, M) else 0.0)
                error_ls = max(error_ls, abs(overlap - expected))
assert error_ls < 1e-11


def helicity_wave(J, M, h, theta, phi):
    lam = h[0] - h[1]
    D = rotation(J, theta, phi)[int(round(J - M)), int(round(J - lam))]
    return (sqrt((2 * J + 1) / (4 * pi)) * np.conj(D)
            * pair_spinor(s1, s2, h, theta, phi))


for J, M, h in waves:
    inverted = helicity_wave(J, M, h, pi - 0.7, 0.4 + pi)
    flipped = helicity_wave(J, M, (-h[0], -h[1]), 0.7, 0.4)
    sign = (-1) ** int(round(J - s1 - s2))
    assert np.allclose(inverted, sign * flipped, atol=1e-11)

# Random unitary S-matrices: fixed-axis sum against helicity series
rng = np.random.default_rng(7)
p_test = 0.8
random_model = {}
for J in (0.5, 1.5, 2.5):
    n = len(channels(J, s1, s2))
    A = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    random_model[J] = expm(0.5j * (A + A.conj().T)) - np.eye(n)
error_series = 0.0
for theta, phi in ((0.6, 0.3), (1.9, 2.5), (2.8, 4.4)):
    F = direct(random_model, s1, s2, p_test, theta, phi)
    for out in hels:
        bra = pair_spinor(s1, s2, out, theta, phi).conj()
        for inc in hels:
            reference = bra @ F @ pair_spinor(s1, s2, inc, 0.0, 0.0)
            value = series(random_model, s1, s2, p_test, out, inc, theta, phi)
            error_series = max(error_series, abs(value - reference))
assert error_series < 1e-10


def total_formula(model, a, b, p, inc):
    return pi / p**2 * sum(
        (2 * J + 1) * abs(reduced_t(J, mat, a, b, out, inc)) ** 2
        for J, mat in model.items() for out in helicities(a, b))


def total_quadrature(F_sphere, a, b, inc):
    start = pair_spinor(a, b, inc, 0.0, 0.0)
    vector = np.einsum('ijn,j->in', F_sphere, start)
    return np.sum(W * np.sum(abs(vector) ** 2, axis=0))


F_sphere = direct(random_model, s1, s2, p_test, TH, PH)
F_forward = direct(random_model, s1, s2, p_test, 0.0, 0.0)
for inc in hels:
    sigma = total_quadrature(F_sphere, s1, s2, inc)
    start = pair_spinor(s1, s2, inc, 0.0, 0.0)
    assert np.isclose(sigma, total_formula(random_model, s1, s2, p_test, inc),
                      rtol=1e-10)
    forward = start.conj() @ F_forward @ start
    assert np.isclose(forward.imag, p_test * sigma / (4 * pi), rtol=1e-10)

# Relativistic test: annihilation through one vector particle, J = 1 only
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
g0 = np.kron(np.diag([1, -1]), np.eye(2)).astype(complex)
gammas = [g0] + [np.kron(np.array([[0, 1], [-1, 0]]), q) for q in pauli]
metric = [1, -1, -1, -1]
energy, mass_in, mass_out = 2.0, 1.0, 1.5


def dirac_pair(mass, hel, theta, phi):
    def along_z(lam):
        xi = np.eye(2)[int(round(0.5 - lam))]
        return np.concatenate([sqrt(energy + mass) * xi,
                               2 * lam * sqrt(energy - mass) * xi])
    turn = np.kron(np.eye(2), rotation(0.5, theta, phi))
    back = np.kron(np.eye(2), small_d(0.5, pi))
    u = turn @ along_z(hel[0])
    u2 = turn @ (jw_phase(0.5, hel[1]) * back @ along_z(hel[1]))
    return u, 1j * gammas[2] @ u2.conj()


half_hels = helicities(0.5, 0.5)
error_dirac = 0.0
for inc in half_hels:
    ua, vb = dirac_pair(mass_in, inc, 0.0, 0.0)
    for out in half_hels:
        lam, mu = inc[0] - inc[1], out[0] - out[1]
        ratios = []
        for theta, phi in ((0.5, 0.2), (1.2, 1.7), (2.3, 3.9)):
            uc, vd = dirac_pair(mass_out, out, theta, phi)
            amp = sum(g * (uc.conj() @ g0 @ G @ vd) * (vb.conj() @ g0 @ G @ ua)
                      for g, G in zip(metric, gammas))
            d = small_d(1.0, theta)[int(round(1 - lam)), int(round(1 - mu))]
            ratios.append(amp / (d * np.exp(1j * (lam - mu) * phi)))
        size_in = 2 * mass_in if lam == 0 else 2 * sqrt(2) * energy
        size_out = 2 * mass_out if mu == 0 else 2 * sqrt(2) * energy
        error_dirac = max(error_dirac, np.max(abs(np.array(ratios)-ratios[0])),
                          abs(abs(ratios[0]) - size_in * size_out))
assert error_dirac < 1e-10

# Worked example: two distinguishable spin-1/2 particles
p = 0.5
degrees = {'1S0': 60.0, '3S1': 30.0, '3P0': 20.0}
labels = {(0.0, 0.0, 0.0): '1S0', (1.0, 0.0, 1.0): '3S1',
          (0.0, 1.0, 1.0): '3P0'}
example = {}
for J in (0.0, 1.0):
    shifts = [np.deg2rad(degrees.get(labels.get((J, L, S)), 0.0))
              for L, S in channels(J, 0.5, 0.5)]
    example[J] = np.diag(np.exp(2j * np.array(shifts)) - 1)
wave_amp = {k: np.exp(1j * np.deg2rad(v)) * np.sin(np.deg2rad(v)) / p
            for k, v in degrees.items()}
fs, ft, fp = wave_amp['1S0'], wave_amp['3S1'], wave_amp['3P0']
names = {(0.5, 0.5): '++', (0.5, -0.5): '+-',
         (-0.5, 0.5): '-+', (-0.5, -0.5): '--'}
pp, mm = (0.5, 0.5), (-0.5, -0.5)
theta = pi / 3
c, s = np.cos(theta), np.sin(theta)
hand = {'++': (fs + fp + ft * c) / 2, '--': (-fs + fp + ft * c) / 2,
        '+-': ft * s / 2, '-+': -ft * s / 2}


def show(label, z, unit):
    print(f"{label} = {z.real:.5f} {z.imag:+.5f} i {unit}")


print(f"relative momentum p = {p:.3f} fm^-1")
for key, value in degrees.items():
    print(f"phase shift {key} = {value:.1f} degrees")
for key, value in wave_amp.items():
    show(f"exp(i delta) sin(delta)/p for {key}", value, "fm")
for J in (0.0, 1.0):
    for out in half_hels:
        if abs(out[0] - out[1]) <= J:
            t = reduced_t(J, example[J], 0.5, 0.5, out, pp)
            show(f"T^{int(J)} for ++ -> {names[out]}", t, "(dimensionless)")
print(f"scattering angle theta = {np.rad2deg(theta):.1f} degrees, phi = 0")
F = direct(example, 0.5, 0.5, p, theta, 0.0)
for out in half_hels:
    value = series(example, 0.5, 0.5, p, out, pp, theta, 0.0)
    reference = (pair_spinor(0.5, 0.5, out, theta, 0.0).conj() @ F
                 @ pair_spinor(0.5, 0.5, pp, 0.0, 0.0))
    assert abs(value - reference) < 1e-11
    assert abs(hand[names[out]] - reference) < 1e-11
    show(f"f for ++ -> {names[out]}", value, "fm")
    print(f"  |f|^2 for ++ -> {names[out]} = {abs(value)**2:.5f} fm^2/sr")
for angle in (0, 60, 90, 120, 180):
    th = np.deg2rad(angle)
    dcs = sum(abs(series(example, 0.5, 0.5, p, out, pp, th, 0.0)) ** 2
              for out in half_hels)
    closed = (abs(fs)**2 + abs(fp)**2 + abs(ft)**2
              + 2 * (np.conj(fp) * ft).real * np.cos(th)) / 2
    assert np.isclose(dcs, closed, rtol=1e-11)
    print(f"++ summed over final helicities, {angle} degrees: "
          f"{dcs:.5f} fm^2/sr")
sigma = total_formula(example, 0.5, 0.5, p, pp)
sphere = direct(example, 0.5, 0.5, p, TH, PH)
assert np.isclose(sigma, total_quadrature(sphere, 0.5, 0.5, pp), rtol=1e-11)
print(f"total cross section from ++ = {sigma:.4f} fm^2 = {10*sigma:.3f} mb")
forward = series(example, 0.5, 0.5, p, pp, pp, 0.0, 0.0)
assert np.isclose(4 * pi / p * forward.imag, sigma, rtol=1e-11)
print(f"Im f(0) for ++ -> ++ = {forward.imag:.5f} fm")
print(f"4 pi Im f(0)/p = {4*pi/p*forward.imag:.4f} fm^2")

# Singlet prepared with correct states and with the phase omitted
chi_pp = pair_spinor(0.5, 0.5, pp, 0.0, 0.0)
chi_mm = pair_spinor(0.5, 0.5, mm, 0.0, 0.0)
correct = (chi_pp - chi_mm) / sqrt(2)
omitted = (jw_phase(0.5, 0.5) * chi_pp - jw_phase(0.5, -0.5) * chi_mm) / sqrt(2)
singlet = np.array([0, 1, -1, 0]) / sqrt(2)
dcs_correct = np.sum(abs(F @ correct) ** 2)
dcs_omitted = np.sum(abs(F @ omitted) ** 2)
dcs_series = sum(abs(series(example, .5, .5, p, out, pp, theta, 0.0)
                     - series(example, .5, .5, p, out, mm, theta, 0.0))**2 / 2
                 for out in half_hels)
assert np.isclose(dcs_correct, dcs_series, rtol=1e-11)
assert np.isclose(dcs_correct, abs(fs) ** 2, rtol=1e-11)
assert np.isclose(dcs_omitted, abs(fp + ft*c)**2 + abs(ft*s)**2, rtol=1e-11)
assert np.isclose(abs(singlet @ correct), 1) and abs(singlet @ omitted) < 1e-12
print(f"singlet weight, correct phase = {abs(singlet @ correct)**2:.3f}")
print(f"singlet weight, phase omitted = {abs(singlet @ omitted)**2:.3f}")
print(f"singlet at 60 degrees, correct phase = {dcs_correct:.5f} fm^2/sr")
print(f"same coefficients, phase omitted = {dcs_omitted:.5f} fm^2/sr")
print(f"largest normalization error = {error_norm:.1e} (dimensionless)")
print(f"largest LS-overlap error = {error_ls:.1e} (dimensionless)")
print(f"largest random-series error = {error_series:.1e} (units of 1/p)")
print(f"largest Dirac-test error = {error_dirac:.1e} (energy squared)")
print("all assertions hold")
```

Printed output:

```
relative momentum p = 0.500 fm^-1
phase shift 1S0 = 60.0 degrees
phase shift 3S1 = 30.0 degrees
phase shift 3P0 = 20.0 degrees
exp(i delta) sin(delta)/p for 1S0 = 0.86603 +1.50000 i fm
exp(i delta) sin(delta)/p for 3S1 = 0.86603 +0.50000 i fm
exp(i delta) sin(delta)/p for 3P0 = 0.64279 +0.23396 i fm
T^0 for ++ -> ++ = 0.75441 +0.86698 i (dimensionless)
T^0 for ++ -> -- = -0.11162 -0.63302 i (dimensionless)
T^1 for ++ -> ++ = 0.14434 +0.08333 i (dimensionless)
T^1 for ++ -> +- = 0.20412 +0.11785 i (dimensionless)
T^1 for ++ -> -+ = 0.20412 +0.11785 i (dimensionless)
T^1 for ++ -> -- = 0.14434 +0.08333 i (dimensionless)
scattering angle theta = 60.0 degrees, phi = 0
f for ++ -> ++ = 0.97091 +0.99198 i fm
  |f|^2 for ++ -> ++ = 1.92669 fm^2/sr
f for ++ -> +- = 0.37500 +0.21651 i fm
  |f|^2 for ++ -> +- = 0.18750 fm^2/sr
f for ++ -> -+ = -0.37500 -0.21651 i fm
  |f|^2 for ++ -> -+ = 0.18750 fm^2/sr
f for ++ -> -- = 0.10489 -0.50802 i fm
  |f|^2 for ++ -> -- = 0.26909 fm^2/sr
++ summed over final helicities, 0 degrees: 2.90760 fm^2/sr
++ summed over final helicities, 60 degrees: 2.57078 fm^2/sr
++ summed over final helicities, 90 degrees: 2.23396 fm^2/sr
++ summed over final helicities, 120 degrees: 1.89713 fm^2/sr
++ summed over final helicities, 180 degrees: 1.56031 fm^2/sr
total cross section from ++ = 28.0727 fm^2 = 280.727 mb
Im f(0) for ++ -> ++ = 1.11698 fm
4 pi Im f(0)/p = 28.0727 fm^2
singlet weight, correct phase = 1.000
singlet weight, phase omitted = 0.000
singlet at 60 degrees, correct phase = 3.00000 fm^2/sr
same coefficients, phase omitted = 2.14156 fm^2/sr
largest normalization error = 1.2e-14 (dimensionless)
largest LS-overlap error = 5.6e-16 (dimensionless)
largest random-series error = 3.1e-15 (units of 1/p)
largest Dirac-test error = 8.9e-14 (energy squared)
all assertions hold
```
